# Density matrix, projector and inverse factors in a nonorthogonal basis, part 1

(Sections cited here and not found follow in the second part.)

## First half: the density matrix and the projector

### 1. Five orbitals and a trace of 3.364

A restricted Hartree–Fock calculation on water in the 6-31G basis has 13 basis functions and 5 doubly occupied orbitals. Collect the orbital coefficients into a density matrix $P$, counting each spatial orbital once. The sum of its diagonal elements is 3.364. Yet the density built from the same matrix, integrated numerically over space, gives 5.000.

No charge has been lost. The basis functions overlap, and the trace of $P$ alone ignores the overlap. The matrix whose trace counts orbitals is $PS$, where $S$ is the overlap matrix. The same product projects functions onto the occupied space, and it replaces several familiar rules of orthonormal bases by slightly different ones. This half derives those rules. The second half shows how $P$ can be computed through an orthonormal basis, and why the choice of that basis does not matter.

### 2. Functions, coefficients and inner products

Let $\chi_1, \ldots, \chi_n$ be real, linearly independent functions. Their overlap matrix is

$$ S_{\mu\nu} = \int \chi_\mu(\mathbf r)\, \chi_\nu(\mathbf r)\, d\mathbf r . $$

It is symmetric. A function in the space spanned by the basis is described by a column $c$ of coefficients, $f = \sum_\mu c_\mu \chi_\mu$. If $g = \sum_\nu d_\nu \chi_\nu$ is a second one, then

$$ \langle f | g \rangle = \sum_{\mu\nu} c_\mu \left( \int \chi_\mu \chi_\nu\, d\mathbf r \right) d_\nu = c^T S d . $$

Thus the inner product of two functions is $c^T S d$, while $c^T d$ has no such meaning unless $S = I$. Setting $g = f$ gives $c^T S c = \int f^2 d\mathbf r$. This is positive for every $c \neq 0$, because linear independence prevents $f$ from vanishing. So $S$ is positive definite and has an inverse.

The derivations below are written for real basis functions and real coefficients.

### 3. The occupied orbitals

Let $H$ be a real symmetric matrix representing a one-electron Hamiltonian, or the Fock matrix of a mean-field calculation. Its orbitals solve

$$ H c_i = \varepsilon_i S c_i . $$

The overlap appears on the right because the equation comes from making the energy $c^T H c$ stationary while the norm $c^T S c$ is held at 1. The derivative of $c^T H c - \varepsilon (c^T S c - 1)$ with respect to $c$ is $2Hc - 2\varepsilon S c$, and it must vanish.

Orbitals of different energy are orthogonal in the sense of section 2. Multiply the equation for $c_i$ from the left by $c_j^T$, and the equation for $c_j$ by $c_i^T$. Since $H$ and $S$ are symmetric, the two left sides are equal, and so are the two overlaps:

$$ \varepsilon_i\, c_j^T S c_i = \varepsilon_j\, c_j^T S c_i
\quad\Rightarrow\quad (\varepsilon_i - \varepsilon_j)\, c_j^T S c_i = 0 . $$

Orbitals of equal energy can be chosen orthogonal. That a complete set of $n$ such orbitals exists will follow in section 10.

Take the $N$ orbitals of lowest energy as occupied and place their coefficients side by side in the $n \times N$ matrix $C$. Orthonormality reads

$$ C^T S C = I_N , $$

where $I_N$ is the $N \times N$ unit matrix. The density matrix is

$$ P = C C^T , \qquad P_{\mu\nu} = \sum_{i=1}^{N} C_{\mu i} C_{\nu i} . $$

Here $N$ counts occupied spatial orbitals. A closed-shell molecule has $2N$ electrons and the spin-summed density matrix $D = 2P$. The rules below then change by factors of two: $PSP = P$ becomes $DSD = 4PSP = 4P = 2D$, and $\mathrm{Tr}(PS) = N$ becomes $\mathrm{Tr}(DS) = 2N$.

The matrix $P$ depends on the occupied space and not on the orbitals chosen to span it. Another orthonormal set has coefficients $CV$, with $V$ an orthogonal $N \times N$ matrix, and

$$ (CV)(CV)^T = C V V^T C^T = C C^T = P . $$

The results of sections 4 to 7 use $C^T S C = I_N$ and nothing else about $C$. They hold for any $N$ orthonormal orbitals, whether or not these solve an eigenvalue equation.

### 4. Why PS is the projector

Take a function $f$ with coefficients $c$ and ask which function in the occupied space is closest to it. A candidate is $\sum_i a_i \varphi_i$, where $\varphi_i$ are the occupied orbitals. Its coefficients in the basis are $Ca$. The squared distance is

$$ \begin{aligned}
(c - Ca)^T S (c - Ca)
&= c^T S c - 2 a^T C^T S c + a^T C^T S C a \\
&= c^T S c - 2 a^T C^T S c + a^T a .
\end{aligned} $$

The two cross terms are equal because $S$ is symmetric, and the last term was simplified by orthonormality. Completing the square gives

$$ c^T S c - (C^T S c)^T (C^T S c) + (a - C^T S c)^T (a - C^T S c) . $$

The last term is a sum of squares and is the one place where $a$ enters. The minimum is therefore at $a = C^T S c$, and the closest function has the coefficients

$$ Ca = C C^T S c = P S c . $$

So $PS$ takes the coefficients of a function to those of its projection. The two factors have different tasks. Multiplication by $S$ turns the coefficients $c$ into the inner products $(Sc)_\mu = \langle \chi_\mu | f \rangle$. Then $P$ turns inner products into coefficients of the projected function. In operator form,

$$ \hat P = \sum_{\mu\nu} |\chi_\mu\rangle P_{\mu\nu} \langle \chi_\nu | , $$

and the overlap appears as soon as this operator acts on a function written in the basis. The operator $\hat P$ is a projector. The table of numbers $P$ in the middle of it generally is not.

For water, the numerical check fits the occupied orbitals to a random combination of basis functions by least squares on a grid of points in space. For the one trial function used, whose coefficients were drawn at random between $-1$ and 1, the resulting coefficients agree with $PSc$ to within $5 \times 10^{-8}$. The remaining difference is the integration error of the grid, and it falls below $10^{-8}$ on a finer one.

### 5. PSP = P

Insert $P = CC^T$ and use orthonormality in the middle:

$$ P S P = C\, (C^T S C)\, C^T = C\, I_N\, C^T = P . $$

Multiplying on the right by $S$ gives

$$ (PS)(PS) = (PSP)S = PS . $$

This states that projecting twice is the same as projecting once. A function already in the occupied space has coefficients $Ca$, and it is left alone:

$$ PS\,Ca = C (C^T S C) a = Ca . $$

A function orthogonal to all occupied orbitals satisfies $C^T S c = 0$ and is removed, since $PSc = C(C^T S c) = 0$. The first set of vectors has dimension $N$. The second has dimension $n - N$, because $C^T S c = 0$ imposes $N$ independent conditions. Hence $PS$ has the eigenvalue 1 with multiplicity $N$ and the eigenvalue 0 with multiplicity $n - N$. These are the occupations of the orbitals.

By contrast $P^2 = C (C^T C) C^T$, and $C^T C$ need not be the unit matrix. In the water calculation the largest element of $PSP - P$ is about $10^{-15}$, which is rounding error, whereas the largest element of $P^2 - P$ is 0.135 (its last digit depends on how the molecule is oriented relative to the $p$ functions).

### 6. Tr(PS) = N

A trace is unchanged when the factors in it are moved around cyclically. Therefore

$$ \mathrm{Tr}(PS) = \mathrm{Tr}(C C^T S) = \mathrm{Tr}(C^T S C) = \mathrm{Tr}(I_N) = N . $$

The same number is the integral of the density. With $\rho(\mathbf r) = \sum_i \varphi_i(\mathbf r)^2 = \sum_{\mu\nu} P_{\mu\nu}\, \chi_\mu(\mathbf r) \chi_\nu(\mathbf r)$,

$$ \int \rho\, d\mathbf r = \sum_{\mu\nu} P_{\mu\nu} S_{\nu\mu} = \mathrm{Tr}(PS) . $$

This resolves the discrepancy of section 1. Split $S$ into $I$ and $S - I$:

$$ N = \mathrm{Tr}\,P + \mathrm{Tr}\big[ P (S - I) \big] . $$

For water in 6-31G the two terms are 3.364 and $5 - 3.364 = 1.636$. The split is a property of the basis and not of the molecule: $\mathrm{Tr}\,P$ is 3.26 in cc-pVDZ and 2.67 in cc-pVTZ, while the sum stays 5. If the basis functions are normalized, $S - I$ has a zero diagonal, and the second term is the part of the integral of $\rho$ that comes from products of different basis functions. Like $N$, it counts each spatial orbital once; the number of electrons is twice as large.

The trace of $P$ need not lie below $N$. For two normalized functions with overlap 0.6, the orbital with coefficients $(1, -1)^T/\sqrt{0.8}$ is normalized, since $1 + 1 - 2(0.6) = 0.8$. Occupying it alone gives $N = 1$ but $\mathrm{Tr}\,P = 2/0.8 = 2.5$. In general the trace can be bounded. Let $s_{\min}$ and $s_{\max}$ be the smallest and largest eigenvalues of $S$. For every column $c_i$ of $C$,

$$ s_{\min}\, c_i^T c_i \le c_i^T S c_i = 1 \le s_{\max}\, c_i^T c_i . $$

Hence $c_i^T c_i$ lies between $1/s_{\max}$ and $1/s_{\min}$. Summing over the $N$ columns,

$$ \frac{N}{s_{\max}} \le \mathrm{Tr}\,P \le \frac{N}{s_{\min}} . $$

For water $s_{\min} = 0.068$ and $s_{\max} = 3.44$, so these bounds are about 1.5 and 73. They are wide, and they close on $N$ when $S$ approaches $I$.

### 7. A nonsymmetric matrix for an orthogonal projection

In an orthonormal basis an orthogonal projector has a symmetric matrix. Here the transpose of $PS$ is

$$ (PS)^T = S^T P^T = SP , $$

which differs from $PS$ unless $P$ and $S$ commute. For water the largest element of $PS - SP$ is 0.299. The projection is nevertheless orthogonal, because orthogonality of functions is measured with $S$. The part removed from $f$ has coefficients $c - PSc$, and its inner products with the occupied orbitals are

$$ C^T S (c - PSc) = C^T S c - (C^T S C)\, C^T S c = C^T S c - C^T S c = 0 . $$

The proper form of symmetry is $\langle f | \hat P g \rangle = \langle \hat P f | g \rangle$. In coefficients it reads

$$ c^T S (PS) d = (PSc)^T S d , $$

and both sides equal $c^T S P S\, d$.

### 8. Two basis functions by hand

Take one occupied orbital, $N = 1$, and the round parameters

$$ S = \begin{pmatrix} 1 & 0.6 \\ 0.6 & 1 \end{pmatrix}, \qquad
H = \begin{pmatrix} -1 & -0.84 \\ -0.84 & -0.776 \end{pmatrix} \text{ hartree}. $$

The energies make $H - \varepsilon S$ singular. With $\varepsilon$ in hartree,

$$ \begin{aligned}
0 &= (-1 - \varepsilon)(-0.776 - \varepsilon) - (-0.84 - 0.6\,\varepsilon)^2 \\
&= 0.64\,\varepsilon^2 + 0.768\,\varepsilon + 0.0704
= 0.64\,(\varepsilon + 1.1)(\varepsilon + 0.1) .
\end{aligned} $$

The lower level is $-1.1$ hartree and the upper is $-0.1$ hartree. For the lower one, the first row of $(H + 1.1\,S)\,c = 0$ is $0.1\, c_1 - 0.18\, c_2 = 0$, so $c$ is proportional to $(9, 5)^T$. The squared norm of this vector is

$$ 81 + 25 + 2 (0.6)(9)(5) = 160 . $$

Hence $c = (9, 5)^T / \sqrt{160} = (0.712,\ 0.395)^T$, and

$$ P = \frac{1}{160} \begin{pmatrix} 81 & 45 \\ 45 & 25 \end{pmatrix}
= \begin{pmatrix} 0.50625 & 0.28125 \\ 0.28125 & 0.15625 \end{pmatrix} . $$

Multiplying by $S$ on the right,

$$ PS = \begin{pmatrix} 0.675 & 0.585 \\ 0.375 & 0.325 \end{pmatrix} . $$

Its trace is $0.675 + 0.325 = 1$, the number of occupied orbitals. The trace of $P$ is 0.6625, and the missing part is $2 (0.28125)(0.6) = 0.3375$.

Now project the first basis function, whose coefficients are $(1, 0)^T$. The result is the first column of $PS$, namely $(0.675, 0.375)^T$. The remainder is $(0.325, -0.375)^T$. Its inner product with the occupied orbital is proportional to

$$ (9,\ 5)\, S \begin{pmatrix} 0.325 \\ -0.375 \end{pmatrix}
= (12,\ 10.4) \begin{pmatrix} 0.325 \\ -0.375 \end{pmatrix} = 3.9 - 3.9 = 0 . $$

The squared norms of projection and remainder, computed with $S$, are 0.9 and 0.1. They add up to 1, the squared norm of the first basis function, as Pythagoras' theorem requires for orthogonal parts.

## Second half: inverse factors and the uniqueness of P

### 9. What is carried over, and the claim

The basis has $n$ functions and a positive definite overlap matrix $S$. The coefficients $C$ of the $N$ lowest solutions of $Hc = \varepsilon Sc$ satisfy $C^T S C = I_N$. The density matrix $P = CC^T$ obeys $PSP = P$ and $\mathrm{Tr}(PS) = N$, and $PS$ projects coefficients onto the occupied space. In the two-function model, the levels are $-1.1$ and $-0.1$ hartree and the occupied orbital is $(9, 5)^T/\sqrt{160}$.

In an orthonormal basis the overlap matrix is $I$, and the generalized eigenvalue problem becomes an ordinary one. One reaches such a basis with an inverse factor: a matrix $Z$ for which

$$ Z^T S Z = I . $$

The columns of $Z$ are the coefficients of orthonormal functions. There are infinitely many such matrices. The claim is that they all lead to the same $P$, under three conditions:

- $Z$ is square, $n \times n$.
- There is a gap above the occupied levels, $\varepsilon_N < \varepsilon_{N+1}$.
- The occupied projector in the orthonormal basis is computed anew for each $Z$.

### 10. From the generalized to the ordinary eigenvalue problem

Let $Z$ be square. Taking determinants of $Z^T S Z = I$ gives $(\det Z)^2 \det S = 1$, so $Z$ is invertible. The equation $(Z^T S) Z = I$ then identifies the inverse:

$$ Z^{-1} = Z^T S . $$

Since a matrix also commutes with its inverse, $Z Z^T S = I$, and therefore

$$ Z Z^T = S^{-1} . $$

This explains the name: $Z$ is a factor of the inverse overlap.

Write the orbital coefficients as $c = Zy$, where $y = Z^{-1} c$ holds the coefficients in the orthonormal basis. Insert this into $Hc = \varepsilon Sc$ and multiply from the left by $Z^T$:

$$ Z^T H Z\, y = \varepsilon\, Z^T S Z\, y = \varepsilon y . $$

With $K = Z^T H Z$ this is an ordinary symmetric eigenvalue problem, $Ky = \varepsilon y$. Because $Z^T$ is invertible, the step can be reversed, so both problems have the same energies. A symmetric matrix has $n$ orthonormal eigenvectors, and their inner products carry over:

$$ c_i^T S c_j = y_i^T Z^T S Z\, y_j = y_i^T y_j . $$

This supplies the complete set of orbitals promised in section 3.

Let $Y$ contain the $N$ lowest eigenvectors of $K$, and let $Q = YY^T$ be the projector onto them. Then $C = ZY$ and

$$ P = C C^T = Z Y Y^T Z^T = Z Q Z^T . $$

In the orthonormal basis the familiar rules hold: $Q^2 = Q$, $Q^T = Q$ and $\mathrm{Tr}\,Q = N$.

We have shown that $PS$ projects onto the occupied space, that $PSP = P$ and $\mathrm{Tr}(PS) = N$, and that a square inverse factor $Z$ gives the density matrix as $P = ZQZ^T$. What remains is to compare different inverse factors directly, test them on the two-function model and on water, and see what happens when the conditions on $Z$, the gap or $Q$ are not met.
